# Born Mobility of Heavily Doped n-Type Silicon and Its Overestimate: a numerical check

```python
"""
Born mobility of degenerate n-type silicon with Thomas-Fermi screening.

Result under test (Hartree atomic units):
    mu = tau / m_c,   1/tau = 2 pi N m_d F(b) / (eps^2 k^3),
    F(b) = ln(1+b) - b/(1+b),   b = 4 k^2 / q_TF^2.
N: donor density = electron density; k: Fermi wave number of one valley;
m_d, m_c: density-of-states and conductivity masses; eps: permittivity;
q_TF: Thomas-Fermi wave number of all six valleys together.
The program also sizes effects that this model leaves out.
Material inputs are rough typical values. The measured mobility is a round
value on the high side: common fits give about 60 to 80 cm2/Vs.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn

pi = np.pi
bohr_nm = const.physical_constants["atomic unit of length"][0] * 1e9
hartree_eV = const.physical_constants["Hartree energy in eV"][0]
time_fs = const.physical_constants["atomic unit of time"][0] * 1e15
mobility_unit = const.e * time_fs * 1e-15 / const.m_e * 1e4  # cm2/Vs
kelvin = const.k / const.e / hartree_eV

# Rough typical inputs
valleys = 6
m_l, m_t, eps = 0.92, 0.19, 11.7
donors_cm3 = 1e20
temperature = 300.0
measured = 100.0             # cm2/Vs, rough
lattice_mobility = 1400.0    # cm2/Vs, lightly doped, rough
valley_orbit_eV = 0.012      # phosphorus ground-level splitting, rough
nonparabolicity = 0.5        # 1/eV, rough

N = donors_cm3 * 1e-21 * bohr_nm**3
m_d = (m_l * m_t**2) ** (1 / 3)
m_c = 3 / (1 / m_l + 2 / m_t)
a_eff = eps / m_d
kF = (3 * pi**2 * N / valleys) ** (1 / 3)
EF = kF**2 / (2 * m_d)
q_TF = np.sqrt(6 * pi * N / (eps * EF))
kT = temperature * kelvin


def angular_factor(b):
    return np.log1p(b) - b / (1 + b)


def born_rate(k, q_screen):
    b = 4 * k**2 / q_screen**2
    return 2 * pi * N * m_d * angular_factor(b) / (eps**2 * k**3)


rate = born_rate(kF, q_TF)
tau = 1 / rate
velocity = kF / m_d
sigma_born = rate / (N * velocity)
mu_born = tau / m_c * mobility_unit

# Count occupied states in the ellipsoids on a grid of one octant.
cells = 100
mid = (np.arange(cells) + 0.5) / cells
edge_l, edge_t = np.sqrt(2 * m_l * EF), np.sqrt(2 * m_t * EF)
kx = (edge_t * mid)[:, None, None]
ky = (edge_t * mid)[None, :, None]
kz = (edge_l * mid)[None, None, :]
inside = (kx**2 + ky**2) / (2 * m_t) + kz**2 / (2 * m_l) < EF
cell_volume = edge_l * edge_t**2 / cells**3
counted = 2 * valleys * 8 * inside.sum() * cell_volume / (2 * pi) ** 3
assert abs(counted / N - 1) < 5e-3

# The six valleys together have an isotropic inverse mass.
axes_masses = [(m_l, m_t, m_t), (m_t, m_l, m_t), (m_t, m_t, m_l)]
inverse_mass = np.mean([np.diag(1 / np.array(m)) for m in axes_masses], axis=0)
assert np.allclose(inverse_mass, np.eye(3) / m_c)

# Screened potential: neutralizing charge and Fourier transform.
induced = quad(lambda x: x * np.exp(-x), 0, 50)[0]
assert abs(induced - 1) < 1e-8


def coulomb(q2, screen2):
    return 4 * pi / (eps * (q2 + screen2))


for q in (0.5 * kF, 2 * kF):
    radial = quad(lambda x: np.sin(q * x / q_TF) * np.exp(-x), 0, 50,
                  limit=200)[0]
    transform = 4 * pi * radial / (eps * q * q_TF)
    assert abs(transform / coulomb(q**2, q_TF**2) - 1) < 1e-7

# Golden-rule rate by angular integration.
cosine, weight = np.polynomial.legendre.leggauss(200)


def integrated_rate(k, screen2_of_q):
    q = k * np.sqrt(2 * (1 - cosine))
    matrix2 = coulomb(q**2, screen2_of_q(q)) ** 2
    mean = 0.5 * np.sum(weight * (1 - cosine) * matrix2)
    return 2 * pi * N * m_d * k / (2 * pi**2) * mean


for k in (0.3 * kF, kF, 3 * kF):
    direct = integrated_rate(k, lambda q: q_TF**2)
    assert abs(direct / born_rate(k, q_TF) - 1) < 1e-7


# Boltzmann equation on a Fermi ellipsoid, in coordinates that make it a sphere.
def ellipsoid_mobility(long_mass, trans_mass):
    u, w = np.polynomial.legendre.leggauss(32)
    angle = 2 * pi * (np.arange(64) + 0.5) / 64
    s = np.sqrt(1 - u**2)
    s1, s2 = s[:, None, None], s[None, :, None]
    across = s1**2 + s2**2 - 2 * s1 * s2 * np.cos(angle)
    along = (u[:, None, None] - u[None, :, None]) ** 2
    q2 = kF**2 * (trans_mass * across + long_mass * along) / m_d
    matrix2 = coulomb(q2, q_TF**2) ** 2
    factor = 2 * pi * N * m_d * kF / (2 * pi**2)
    even = factor * matrix2.mean(axis=2) * w / 2
    odd = factor * (matrix2 * np.cos(angle)).mean(axis=2) * w / 2
    leaving = np.diag(even.sum(axis=1))
    f_l = np.linalg.lstsq(leaving - even, u, rcond=1e-10)[0]
    f_t = np.linalg.solve(leaving - odd, s)
    tau_l = np.sum(w * u * f_l) / np.sum(w * u**2)
    tau_t = np.sum(w * s * f_t) / np.sum(w * s**2)
    return tau_l, tau_t


iso_l, iso_t = ellipsoid_mobility(m_d, m_d)
assert abs(iso_l / tau - 1) < 1e-5 and abs(iso_t / tau - 1) < 1e-5
tau_l, tau_t = ellipsoid_mobility(m_l, m_t)
mu_aniso = (tau_l / m_l + 2 * tau_t / m_t) / 3 * mobility_unit


# Phase shifts; x = k r, strength +1 is the attractive donor.
def phase_shifts(q_screen, strength=1.0, l_max=7):
    s = q_screen / kF
    g = strength * 2 / (a_eff * kF)
    x0, x1 = 1e-3, 30 / s
    shifts = []
    for l in range(l_max + 1):
        def radial_equation(x, y):
            well = -g * np.exp(-s * x) / x
            return [y[1], (l * (l + 1) / x**2 - 1 + well) * y[0]]
        c = -g / (2 * (l + 1))
        start = [1 + c * x0, (l + 1) / x0 + c * (l + 2)]
        sol = solve_ivp(radial_equation, (x0, x1), start, method="DOP853",
                        rtol=1e-9, atol=1e-12)
        u, du = sol.y[:, -1]
        j, y = spherical_jn(l, x1), spherical_yn(l, x1)
        dj = j + x1 * spherical_jn(l, x1, derivative=True)
        dy = y + x1 * spherical_yn(l, x1, derivative=True)
        shifts.append(np.arctan((dj * u - x1 * j * du)
                                / (dy * u - x1 * y * du)))
    return np.array(shifts)


def transport_section(shifts):
    l = np.arange(len(shifts) - 1)
    return 4 * pi / kF**2 * np.sum((l + 1) * np.sin(np.diff(shifts)) ** 2)


def friedel_charge(shifts):
    l = np.arange(len(shifts))
    return 2 * valleys / pi * np.sum((2 * l + 1) * shifts)


def section_mobility(section):
    return mobility_unit / (N * velocity * section * m_c)


weak = 0.01
plus, minus = phase_shifts(q_TF, weak), phase_shifts(q_TF, -weak)
weak_section = (transport_section(plus) + transport_section(minus)) / 2
assert abs(weak_section / weak**2 / sigma_born - 1) < 2e-3
weak_charge = (friedel_charge(plus) - friedel_charge(minus)) / (2 * weak)
assert abs(weak_charge - 1) < 2e-3

attractive = phase_shifts(q_TF)
repulsive = phase_shifts(q_TF, -1.0)
s_ratio, coupling = q_TF / kF, 2 / (a_eff * kF)
variable_phase = solve_ivp(
    lambda x, d: coupling * np.exp(-s_ratio * x) / x * np.sin(x + d) ** 2,
    (1e-8, 30 / s_ratio), [0.0], method="DOP853", rtol=1e-9, atol=1e-12)
assert abs(variable_phase.y[0, -1] - attractive[0]) < 1e-5
mu_attractive = section_mobility(transport_section(attractive))
mu_repulsive = section_mobility(transport_section(repulsive))
assert mu_attractive < mu_born < mu_repulsive

q_friedel = brentq(lambda q: friedel_charge(phase_shifts(q)) - 1,
                   0.9 * q_TF, 2.0 * q_TF, xtol=1e-7)
mu_friedel = section_mobility(transport_section(phase_shifts(q_friedel)))

# A rising zero-energy wave without a node means no bound state.
zero_energy = solve_ivp(
    lambda r, y: [y[1], -2 * np.exp(-q_TF * a_eff * r) / r * y[0]],
    (1e-6, 20), [1e-6, 1.0], rtol=1e-8, atol=1e-12)
assert np.all(zero_energy.y[0] > 0) and zero_energy.y[1, -1] > 0


# Static Lindhard response, x = q / (2 kF).
def lindhard(x):
    return 0.5 + (1 - x**2) / (4 * x) * np.log(np.abs((1 + x) / (1 - x)))


for x in (0.3, 0.8, 1.5):
    breaks = [x] if x < 1 else None
    sphere = quad(lambda t: t * np.log(abs((x + t) / (x - t))) / (2 * x),
                  0, 1, points=breaks, limit=200)[0]
    assert abs(sphere - lindhard(x)) < 1e-6
rate_lindhard = integrated_rate(kF, lambda q: q_TF**2 * lindhard(q / (2 * kF)))
mu_lindhard = mobility_unit / (rate_lindhard * m_c)

# Fermi-Dirac average and screening at finite temperature.
node, node_weight = np.polynomial.legendre.leggauss(400)


def thermal_grid(potential, heat):
    low, high = max(0.0, potential - 40 * heat), potential + 40 * heat
    energy = 0.5 * (high - low) * node + 0.5 * (high + low)
    slope = 1 / (4 * heat * np.cosh((energy - potential) / (2 * heat)) ** 2)
    return energy, 0.5 * (high - low) * node_weight * slope


def electron_density(potential, heat):
    energy, w = thermal_grid(potential, heat)
    states = valleys * np.sqrt(2) * m_d**1.5 / pi**2
    return states * 2 / 3 * np.sum(w * energy**1.5)


def thermal_mobility(heat):
    potential = brentq(lambda p: electron_density(p, heat) - N,
                       -5 * heat, 2 * EF, xtol=1e-14)
    step = 0.01 * heat
    response = (electron_density(potential + step, heat)
                - electron_density(potential - step, heat)) / (2 * step)
    screen = np.sqrt(4 * pi * response / eps)
    energy, w = thermal_grid(potential, heat)
    times = 1 / born_rate(np.sqrt(2 * m_d * energy), screen)
    mean = np.sum(w * energy**1.5 * times) / np.sum(w * energy**1.5)
    return mean / m_c * mobility_unit, potential, screen


mu_cold, _, q_cold = thermal_mobility(3 * kelvin)
assert abs(mu_cold / mu_born - 1) < 2e-3
assert abs(q_cold / q_TF - 1) < 1e-3
mu_warm, potential_warm, q_warm = thermal_mobility(kT)

# Acoustic-type phonon time ~ E^(-1/2), moved from thermal energy to EF.
dilute_mean = (quad(lambda e: e * np.exp(-e), 0, 60)[0]
               / quad(lambda e: e**1.5 * np.exp(-e), 0, 60)[0])
phonon_mobility = lattice_mobility * np.sqrt(kT / EF) / dilute_mean
mu_phonon = 1 / (1 / mu_born + 1 / phonon_mobility)

# Contact coupling between valleys, from the donor-level splitting.
# Plane waves make this rate far too small: the attractive donor raises the
# electron density at its core about threefold, and the rate goes as the square
# of that gain. The ratio to the Born rate would then be about 0.7 to 1.0.
levels = np.linalg.eigvalsh(np.eye(valleys) - np.ones((valleys, valleys)))
pair_energy = valley_orbit_eV / hartree_eV / (levels[1] - levels[0])
contact = pair_energy * pi * a_eff**3
rate_intervalley = ((valleys - 1) * 2 * pi * N * contact**2
                    * m_d * kF / (2 * pi**2))
mu_intervalley = mobility_unit / ((rate + rate_intervalley) * m_c)

corrected = np.array([mu_friedel, mu_lindhard, mu_warm, mu_aniso,
                      mu_phonon, mu_intervalley])
factors = corrected / mu_born
# No single sized effect closes the gap to the rough measured value.
assert np.all(factors > measured / mu_born)
mu_combined = mu_born * np.prod(factors)


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Donor density", donors_cm3, "cm^-3")
show("Longitudinal mass (rough)", m_l, "m_e")
show("Transverse mass (rough)", m_t, "m_e")
show("Relative permittivity (rough)", eps)
show("Density-of-states mass, one valley", m_d, "m_e")
show("Conductivity mass", m_c, "m_e")
show("Effective Bohr radius", a_eff * bohr_nm, "nm")
show("Fermi wave number", kF / bohr_nm, "nm^-1")
show("Fermi energy", EF * hartree_eV, "eV")
show("Thermal energy at 300 K", kT * hartree_eV, "eV")
show("Fermi energy / thermal energy", EF / kT)
show("Thomas-Fermi wave number", q_TF / bohr_nm, "nm^-1")
show("Thomas-Fermi screening length", bohr_nm / q_TF, "nm")
show("b", 4 * kF**2 / q_TF**2)
show("F(b)", angular_factor(4 * kF**2 / q_TF**2))
show("Born transport cross section", sigma_born * bohr_nm**2, "nm^2")
show("Fermi velocity", velocity * bohr_nm / time_fs, "nm/fs")
show("Born relaxation time", tau * time_fs, "fs")
show("Mean free path", velocity * tau * bohr_nm, "nm")
show("kF times mean free path", kF * velocity * tau)
show("Born mobility, atomic units", tau / m_c, "a.u.", 4)
show("Born mobility", mu_born, "cm2/Vs")
show("Measured mobility (rough input)", measured, "cm2/Vs")
show("Born / rough measured", mu_born / measured, digits=2)
show("Donor spacing N^(-1/3)", N ** (-1 / 3) * bohr_nm, "nm")
show("Fermi wavelength", 2 * pi / kF * bohr_nm, "nm")
show("N^(1/3) times effective Bohr radius", N ** (1 / 3) * a_eff)
show("s phase shift, attractive", attractive[0], "rad")
show("Friedel charge with q_TF", friedel_charge(attractive))
show("Phase-shift mobility, attractive", mu_attractive, "cm2/Vs")
show("Phase-shift mobility, repulsive", mu_repulsive, "cm2/Vs")
show("Friedel-adjusted screening length", bohr_nm / q_friedel, "nm")
show("Mobility, phase shifts + Friedel", mu_friedel, "cm2/Vs")
show("Lindhard factor at q = kF", lindhard(0.5))
show("Mobility, Lindhard screening", mu_lindhard, "cm2/Vs")
show("Chemical potential at 300 K", potential_warm * hartree_eV, "eV")
show("Screening length at 300 K", bohr_nm / q_warm, "nm")
show("Mobility, 300 K electron gas", mu_warm, "cm2/Vs")
show("Longitudinal relaxation time", tau_l * time_fs, "fs")
show("Transverse relaxation time", tau_t * time_fs, "fs")
show("Mobility, anisotropic valleys", mu_aniso, "cm2/Vs")
show("Lattice mobility, dilute (rough input)", lattice_mobility, "cm2/Vs")
show("Lattice mobility moved to EF", phonon_mobility, "cm2/Vs")
show("Mobility, with phonons", mu_phonon, "cm2/Vs")
show("Valley-orbit splitting (rough input)", valley_orbit_eV, "eV")
show("Intervalley / Born rate, plane waves", rate_intervalley / rate, digits=2)
show("Mobility, with intervalley", mu_intervalley, "cm2/Vs")
show("Nonparabolicity (rough input)", nonparabolicity, "eV^-1")
show("Relative mass rise at EF",
     2 * nonparabolicity * EF * hartree_eV, digits=2)
names = ["Friedel", "Lindhard", "300 K", "anisotropy", "phonon", "intervalley"]
for name, factor in zip(names, factors):
    show(f"Mobility factor, {name}", factor)
show("Crude combined mobility", mu_combined, "cm2/Vs", 2)
show("Combined / rough measured", mu_combined / measured, digits=2)
print("all good")
```

Running it gives:

```
Donor density: 1e+20 cm^-3
Longitudinal mass (rough): 0.92 m_e
Transverse mass (rough): 0.19 m_e
Relative permittivity (rough): 11.7
Density-of-states mass, one valley: 0.321 m_e
Conductivity mass: 0.258 m_e
Effective Bohr radius: 1.93 nm
Fermi wave number: 0.79 nm^-1
Fermi energy: 0.074 eV
Thermal energy at 300 K: 0.0259 eV
Fermi energy / thermal energy: 2.86
Thomas-Fermi wave number: 1.77 nm^-1
Thomas-Fermi screening length: 0.565 nm
b: 0.797
F(b): 0.143
Born transport cross section: 0.619 nm^2
Fermi velocity: 0.285 nm/fs
Born relaxation time: 56.7 fs
Mean free path: 16.1 nm
kF times mean free path: 12.8
Born mobility, atomic units: 9080 a.u.
Born mobility: 386 cm2/Vs
Measured mobility (rough input): 100 cm2/Vs
Born / rough measured: 3.9
Donor spacing N^(-1/3): 2.15 nm
Fermi wavelength: 7.95 nm
N^(1/3) times effective Bohr radius: 0.894
s phase shift, attractive: 0.243 rad
Friedel charge with q_TF: 1.2
Phase-shift mobility, attractive: 238 cm2/Vs
Phase-shift mobility, repulsive: 582 cm2/Vs
Friedel-adjusted screening length: 0.515 nm
Mobility, phase shifts + Friedel: 315 cm2/Vs
Lindhard factor at q = kF: 0.912
Mobility, Lindhard screening: 268 cm2/Vs
Chemical potential at 300 K: 0.0652 eV
Screening length at 300 K: 0.603 nm
Mobility, 300 K electron gas: 356 cm2/Vs
Longitudinal relaxation time: 87.7 fs
Transverse relaxation time: 55.1 fs
Mobility, anisotropic valleys: 396 cm2/Vs
Lattice mobility, dilute (rough input): 1.4e+03 cm2/Vs
Lattice mobility moved to EF: 1.1e+03 cm2/Vs
Mobility, with phonons: 286 cm2/Vs
Valley-orbit splitting (rough input): 0.012 eV
Intervalley / Born rate, plane waves: 0.092
Mobility, with intervalley: 354 cm2/Vs
Nonparabolicity (rough input): 0.5 eV^-1
Relative mass rise at EF: 0.074
Mobility factor, Friedel: 0.815
Mobility factor, Lindhard: 0.694
Mobility factor, 300 K: 0.923
Mobility factor, anisotropy: 1.02
Mobility factor, phonon: 0.74
Mobility factor, intervalley: 0.916
Crude combined mobility: 1.4e+02 cm2/Vs
Combined / rough measured: 1.4
all good
```
